SOLUTION KEY: DIODE SATURATION CURRENT OF AN EXPONENTIALLY DOPED SOLAR-CELL BASE

QUESTION (24 marks)

A p⁺n silicon solar cell is in the dark. Its n-type base extends from the depletion edge x = 0 to an ohmic contact x = W, and its donor density is

N(x) = N(0) exp(−x/a).

The length a may have either sign. Doping that rises away from the junction has a < 0. Let p be the hole density, p₀(x) its equilibrium value, D the hole diffusion coefficient and τ the hole lifetime. J₀ denotes the contribution of base holes to the saturation current density, defined by J = J₀[exp(qV/kT) − 1], with forward current positive along +x.

(a) Find the built-in field and the hole drift velocity v. [3]
(b) Derive J₀ from the excess-hole profile, and give its long-base and recombination-free short-base forms. [6]
(c) Derive the same results from the thermally generated holes collected under reverse bias. [7]
(d) State what each route assumes. [3]
(e) Evaluate J₀ for two model bases at 300 K, of thickness 0.05 cm and 0.0005 cm. In both, N rises from 10¹⁵ cm⁻³ at the junction to 10¹⁷ cm⁻³ at the contact. Assumed model parameters are D = 10 cm²/s, τ = 10⁻⁵ s and an intrinsic density nᵢ = 10¹⁰ cm⁻³. [5]

Premises for all parts: one-dimensional steady state; nondegenerate carriers; fully ionised donors; uniform temperature, nᵢ, D and τ; low injection; zero excess hole density at the ohmic contact.

(a) FIELD AND DRIFT VELOCITY

In equilibrium the electron current vanishes. With n = N and the Einstein relation for electrons, Dₙ = μₙkT/q,

qμₙNE + μₙkT dN/dx = 0,

E = −(kT/q)(1/N) dN/dx = kT/(qa).   (1)

The field is uniform. Low injection leaves it unchanged, so the hole drift velocity is

v = μE = D/a,   (2)

where D = μkT/q was used for holes. It is constant. For a < 0 it points towards the junction: the field opposes the injection of holes into the base and drives holes generated there back to the junction.

The equilibrium hole density follows from the mass-action law:

p₀(x) = nᵢ²/N(x) = p₀(0) exp(x/a).   (3)

Its flux is vp₀ − D dp₀/dx = (D/a − D/a)p₀ = 0, as equilibrium requires.

(b) FIRST DERIVATION: THE EXCESS-HOLE PROFILE

Let Δ = p − p₀. Since the equilibrium flux is zero, the hole flux is

F = vΔ − DΔ′,

where a prime means d/dx. Steady-state continuity gives F′ = −Δ/τ, hence

DΔ″ − vΔ′ − Δ/τ = 0.   (4)

The junction law p(0) = p₀(0) exp(qV/kT) and the ohmic contact supply the boundary values

Δ(0) = p₀(0)[exp(qV/kT) − 1],  Δ(W) = 0.

Put Δ = exp[vx/(2D)] g(x). The first-derivative terms cancel, leaving

g″ = (r/D)² g,  r = √(v²/4 + D/τ).

The solution that meets both boundary values is

Δ(x) = Δ(0) exp[vx/(2D)] sinh[r(W − x)/D] / sinh(rW/D).   (5)

At x = 0 its derivative is

Δ′(0) = Δ(0)[v/(2D) − (r/D) coth(rW/D)].

The current density qF(0) is therefore qΔ(0)[v − v/2 + r coth(rW/D)]. Dividing by the bias factor gives

J₀ = q p₀(0)[v/2 + r coth(rW/D)].   (6)

Long base. For W → ∞ at finite τ, coth(rW/D) → 1, and

J₀ = q p₀(0)[v/2 + √(v²/4 + D/τ)].   (7)

At finite W, the identity coth y − 1 = 2/[exp(2y) − 1] shows when this form applies: 2r/[exp(2rW/D) − 1] must be small compared with v/2 + r.

Short base without recombination. For τ → ∞ at fixed W, r → |v|/2. Because r coth(rW/D) is even in r, |v| may be replaced by v:

J₀ = q p₀(0)(v/2)[1 + coth(vW/(2D))].

With 1 + coth y = 2/[1 − exp(−2y)] and vW/D = W/a = η,

J₀ = (qDp₀(0)/W) η/[1 − exp(−η)],  η = W/a.   (8)

Form for the solar-cell base. Write a = −b with b > 0, u = D/b and θ = W/b. Then v = −u and η = −θ, so that

long:  J₀ = q p₀(0)[−u/2 + √(u²/4 + D/τ)],   (9)

short:  J₀ = (qDp₀(0)/W) θ/[exp(θ) − 1].   (10)

(c) SECOND DERIVATION: COLLECTION OF THERMALLY GENERATED HOLES

Step 1: the reverse-biased base. When −qV/kT → ∞, the current density tends to −J₀ and the boundary values become p(0) = 0 and p(W) = p₀(W). The total hole density obeys

F = vp − Dp′,  F′ = p₀/τ − p/τ.

The term p₀/τ is the thermal generation rate. The holes that leave through the junction carry J₀ = −qF(0).

Step 2: a collection function. Define f(x) by

Df″ + vf′ − f/τ = 0,  f(0) = 1,  f(W) = 0.   (11)

Its drift term has the opposite sign to that in (4). Multiply the continuity equation by f and integrate over the base. Integration by parts on the left gives

−F(0) − ∫₀ᵂ f′F dx = ∫₀ᵂ f(p₀ − p)/τ dx.

A second integration by parts, with p(0) = 0, gives

∫₀ᵂ f′F dx = ∫₀ᵂ p(Df″ + vf′) dx − Df′(W)p₀(W)
 = ∫₀ᵂ pf/τ dx − Df′(W)p₀(W).

The terms containing the unknown density p cancel on addition:

J₀/q = ∫₀ᵂ f p₀/τ dx − Df′(W)p₀(W).   (12)

The integral counts holes generated in the base and collected at the junction. The last term counts holes supplied by the contact. If an extra generation rate G(x) is added to p₀/τ, the same steps add ∫₀ᵂ fG dx to the collected flux. Thus f(x) is the fraction collected of the holes generated at x.

Step 3: solve for f. Let β = v/(2D) = 1/(2a) and σ = r/D, so that σ² − β² = 1/(Dτ). Then

f(x) = exp(−βx) sinh[σ(W − x)] / sinh(σW).   (13)

Step 4: the generation term. By (3), p₀(x) = p₀(0) exp(2βx), and the integral needed is

I = ∫₀ᵂ exp(βx) sinh[σ(W − x)] dx.

An antiderivative of the integrand is

exp(βx){β sinh[σ(W − x)] + σ cosh[σ(W − x)]}/(β² − σ²).

Inserting the limits and using σ² − β² = 1/(Dτ),

I = Dτ[β sinh(σW) + σ cosh(σW) − σ exp(βW)].

The generation term is therefore

p₀(0)I/[τ sinh(σW)] = Dp₀(0)[β + σ coth(σW) − σ exp(βW)/sinh(σW)].   (14)

Step 5: the contact term. From (13), f′(W) = −σ exp(−βW)/sinh(σW). With p₀(W) = p₀(0) exp(2βW),

−Df′(W)p₀(W) = Dp₀(0) σ exp(βW)/sinh(σW).   (15)

Step 6: add and take the limits. The last term of (14) cancels (15), and

J₀ = qDp₀(0)[β + σ coth(σW)],

which is (6).

Long base: at finite τ, σ > |β|, so (15) vanishes as W → ∞. What remains is qDp₀(0)(β + σ), which is (7). The whole current then comes from generation in the base.

Short base: as τ → ∞, σ → |β|. Expressions (14) and (15) are even in σ, so σ may be replaced by β. Since cosh y − exp(y) = −sinh y, (14) vanishes. The contact term becomes

J₀ = qDp₀(0) β exp(βW)/sinh(βW) = qDp₀(0)(1/a)/[1 − exp(−W/a)],

which is (8). The whole current then comes from the contact.

Consequence for collection. In the long base (13) becomes f = exp(−x/ℓ) with

ℓ = 1/(β + σ) = D/(v/2 + r),

and (7) reads J₀ = qDp₀(0)/ℓ. For doping that rises away from the junction, v/2 + r = −u/2 + √(u²/4 + D/τ) is less than √(D/τ). Hence ℓ exceeds the diffusion length L = √(Dτ). The same field lengthens the collection range and lowers J₀.

(d) WHAT EACH ROUTE ASSUMES

Both routes use the listed premises, the drift-diffusion flux and the linear recombination rate (p − p₀)/τ. They differ as follows.

First route. It assumes the junction law at the applied bias V and solves for the excess density. It yields the full bias factor together with J₀. The equilibrium density enters the final result through its value at x = 0.

Second route. It assumes the reverse-bias limit p(0) = 0 and uses p₀(x) throughout the base as the source of thermal generation. It yields the saturated current without solving for p. Extending that value to other biases requires the junction law and the linearity of (4). Identity (12) also holds when v depends on x, because its derivation never differentiates v. Constant v enters in the solution (13).

(e) TWO MODEL BASES

The equilibrium hole density at the junction edge is p₀(0) = nᵢ²/N(0) = 1.00 × 10⁵ cm⁻³. In both bases θ = ln[N(W)/N(0)] = 4.61, and b = W/θ.

Thick base, W = 0.05 cm:

b = 0.0109 cm
|E| = kT/(qb) = 2.38 V/cm
u = D/b = 921 cm/s
J₀ from (9) = 1.03 × 10⁻¹¹ A/cm²

Formula (6) for the finite thickness gives a value larger by 0.0057 percent, so the long-base form applies. A long base doped uniformly at N(0) has v = 0 and J₀ = q p₀(0)√(D/τ) = 1.60 × 10⁻¹¹ A/cm². The grading multiplies this by 0.640. The collection length is ℓ = 0.0156 cm, against L = 0.0100 cm.

Thin base, W = 0.0005 cm:

b = 1.09 × 10⁻⁴ cm
|E| = 238 V/cm
u = 9.21 × 10⁴ cm/s
J₀ from (10) = 1.49 × 10⁻¹¹ A/cm²

Formula (6), with recombination included, gives a value larger by 1.1 percent. A recombination-free base of the same thickness, doped uniformly at N(0), has J₀ = qDp₀(0)/W = 3.20 × 10⁻¹⁰ A/cm², the limit of (10) for θ → 0. The grading multiplies this by θ/[exp(θ) − 1] = 0.0465.

MARKING SCHEME

(a) Field, 2; drift velocity with its direction, 1.
(b) Equation (4) and boundary values, 2; profile and current, 2; two limits, 2.
(c) Reverse-bias problem, 1; identity (12), 3; its two terms, 2; limits, 1.
(d) Common premises, 1; each route, 1.
(e) Common quantities p₀(0) and θ, 1; each base, 2.